\section*{Thomas-Fermi theory at large Z: total energies versus ionisation and bonding}

\section{The argument under review}

The argument submitted for comment has three steps. (i) As the nuclear charge $Z$ of a neutral atom grows, the Thomas-Fermi (TF) energy becomes exact. (ii) Ionisation energies and bond energies are differences of total energies. (iii) TF theory therefore gives exact ionisation energies and bonds for sufficiently heavy atoms.

I grant the first step in its precise form: for non-relativistic electrons and fixed point nuclei, $E/E_{\rm TF}\to1$. The question is whether (iii) follows. I use Hartree atomic units, with energies in $E_h$ and lengths in bohr.

\section{What the limit controls}

For $N$ electrons of density $n$, the TF energy is
\begin{equation}
E[n]=\tfrac{3}{10}(3\pi^2)^{2/3}\!\int n^{5/3}d^3r-Z\!\int\frac{n}{r}d^3r
+\tfrac12\!\iint\frac{n(\mathbf r)n(\mathbf r')}{|\mathbf r-\mathbf r'|}d^3r\,d^3r'.
\end{equation}
Put $n(\mathbf r)=Z^2\nu(Z^{1/3}\mathbf r)$. The volume element supplies $Z^{-1}$, so the three terms scale as $Z^{10/3-1}$, $Z^{1+2+1/3-1}$ and $Z^{4-2+1/3}$. Each equals $Z^{7/3}$, hence $E_{\rm TF}(N,Z)=Z^{7/3}\varepsilon(N/Z)$. The typical electron wavelength, $n^{-1/3}\sim Z^{-2/3}$, is short compared with the atomic scale $Z^{-1/3}$. This is why semiclassical counting gives the leading energy.

Minimisation at fixed $N$, with multiplier $\mu=\partial E/\partial N$, gives
\begin{equation}
\tfrac12(3\pi^2n)^{2/3}=\Phi\equiv\frac Zr-v_H+\mu,\qquad
n=\kappa\Phi^{3/2},\quad \kappa=\frac{2^{3/2}}{3\pi^2},
\end{equation}
where $v_H$ is the electrons' Coulomb potential. Away from the nucleus $\nabla^2\Phi=4\pi n$. Writing $\Phi=Z\phi/r$ and $r=bx$ turns this into
\begin{equation}
\phi''=4\pi\kappa Z^{1/2}b^{3/2}\frac{\phi^{3/2}}{\sqrt x}=\frac{\phi^{3/2}}{\sqrt x},
\qquad b=BZ^{-1/3},\quad B=(4\pi\kappa)^{-2/3}=0.8853,
\label{eq:tf}
\end{equation}
with $\phi(0)=1$.

For the neutral atom $\mu=0$, so changing $N$ along with $Z$ costs nothing to first order, and $dE/dZ=-\int n/r\,d^3r=-v_H(0)$. Expanding $\Phi$ at the nucleus gives $-v_H(0)=Z\phi'(0)/b$. Since $E\propto Z^{7/3}$, $dE/dZ=7E/(3Z)$, and
\begin{equation}
E_{\rm TF}=\frac37\frac{Z^2\phi'(0)}b
=-\frac37\,\frac{1.58807}{0.88534}\,Z^{7/3}=-0.7687\,Z^{7/3}.
\end{equation}

How large is the absolute error? Independent electrons in $-Z/r$ show its leading part. A filled shell holds $2m^2$ electrons of energy $-Z^2/(2m^2)$, so $M$ shells have energy $-Z^2M$ and
\begin{equation}
N=\frac{M(M+1)(2M+1)}3=\frac23\left[(M+\tfrac12)^3-\tfrac14(M+\tfrac12)\right].
\end{equation}
In TF theory the same electrons have $\Phi=Z(1/r-1/r_0)$, where $r_0$ is the edge of the density. With $t=r/r_0$,
\begin{equation}
N=4\pi\kappa(Zr_0)^{3/2}\!\int_0^1\! t^{1/2}(1-t)^{3/2}dt
=\frac{8\sqrt2}{3\pi}\frac{\pi}{16}(Zr_0)^{3/2}=\frac{\sqrt2}{6}(Zr_0)^{3/2}.
\end{equation}
Thus $Zr_0=(18N^2)^{1/3}$ and $\mu=-Z/r_0=-Z^2(18N^2)^{-1/3}$. Integration over $N$ gives
\begin{equation}
E=-Z^2\left(\tfrac32N\right)^{1/3}
=-Z^2\left[M+\tfrac12-\frac1{12(M+\frac12)}+\dots\right].
\end{equation}
The shell energy minus the TF energy tends to $Z^2/2$, however many outer shells are added. For $M=20$ and $Z=1$ the difference is $-20.0000+20.4959=0.4959$.

Close to the nucleus of a real atom the attraction is nearly unscreened, which suggests the same leading error there. I tested this on exchange-only local-density Kohn-Sham (KS) atoms, spherical and spin-unpolarised. They have shells, but omit correlation, relativity and spin polarisation and contain self-interaction error. For the ten noble-gas and alkaline-earth atoms from Ne to Ra, $(E_{\rm KS}-E_{\rm TF}-Z^2/2)/Z^{5/3}$ stays between $-0.274$ and $-0.255$. The coefficient $\tfrac12$ was imposed, not fitted; the power $Z^{5/3}$ of the remainder is not derived here, and open-shell atoms were not included in this comparison.

From Ne to Rn the TF error relative to the KS energy falls from 29.9\% to 14.8\%, while the absolute error rises from 38 to 3244 $E_h$. Both trends are those expected of a leading error $Z^2/2$ in an energy of order $Z^{7/3}$, although $Z^2/2$ alone (50 and 3698 $E_h$) exceeds the computed errors.

\section{Where the inference breaks}

Write $E=E_{\rm TF}+\delta$. The energy to remove one electron is
\begin{equation}
I=I_{\rm TF}+\delta(Z-1,Z)-\delta(Z,Z).
\end{equation}
Granted for the singly charged ion as well as for the neutral atom, the limit theorem says that each $\delta$ is small compared with $Z^{7/3}$. It does not say that their difference is small compared with $I$. Much of $\delta$ may cancel, since the nuclear region is nearly the same in atom and ion, but the theorem gives no bound on what remains at the scale of $I$. The size of $I_{\rm TF}$ must be found separately.

\section{Ionisation in TF theory}

Let an ion have charge $k=Z-N$ and edge $r_0=bx_0$. Outside, the potential is $k/r$; since $\Phi(r_0)=0$, $\mu=-k/r_0$. Integrating $\mu$ over the removed charge gives
\begin{equation}
I_k=E(Z-k,Z)-E(Z,Z)=\int_0^k\frac{k'}{r_0(k')}\,dk'.
\label{eq:ik}
\end{equation}
The field at the edge requires $\Phi'(r_0)=-k/r_0^2$, or $-x_0\phi'(x_0)=k/Z$.

Equation (\ref{eq:tf}) keeps its form under $\phi(x)=x_0^{-3}g(s)$, $s=x/x_0$. Then $g(1)=0$, $g(0)=x_0^3$, and with $c=-g'(1)$ the edge condition becomes $k/Z=c/x_0^3$. As $k/Z\to0$ the edge moves to infinity: a neutral solution with a finite edge would have $\phi=\phi'=0$ there and would vanish everywhere. Hence $g(0)\to\infty$, and $g$ approaches the solution that diverges as $144/s^3$. That power satisfies the equation because $144\cdot12=144^{3/2}$. Numerically $c\to c_*=1071.2$, so
\begin{equation}
r_0\to BZ^{-1/3}\left(\frac{c_*Z}{k}\right)^{1/3}
=B\left(\frac{c_*}{k}\right)^{1/3}=\frac{9.06}{k^{1/3}}\ \text{bohr}.
\end{equation}
The charge $Z$ has cancelled. Equation (\ref{eq:ik}) then gives
\begin{equation}
I_k\to\frac{1}{9.06}\int_0^k k'^{4/3}dk'=\frac{3}{7}\,\frac{k^{7/3}}{9.06},
\qquad I_1\to0.0473\,E_h=1.29\ \text{eV}.
\end{equation}

The approach is slow. Inserting $g=144s^{-3}(1+\epsilon s^p)$ and keeping first order in $\epsilon$ gives $(p-3)(p-4)=18$, whose negative root is $p=(7-\sqrt{73})/2=-0.772$. This correction must be of order one at $x\sim1$, that is at $s\sim1/x_0$, so $\epsilon\sim x_0^{-0.772}$. The computed $1-c/c_*$ follows this power near $1-c/c_*\approx10^{-4}$, the only range in which the exponent was measured. At $Z=100$, $I_1$ is still $0.063\,E_h$.

The table gives first ionisation energies, in $E_h$, of noble-gas atoms and of the alkaline-earth atoms two places later. The KS values come from one radial grid, with the usual filling order imposed and the outer $p$ or $s$ electron removed. The open-shell ions are spin-unpolarised. Allowing spin polarisation lowers the KS values by 0.007 to 0.016 $E_h$ (Xe to 0.414, Ba to 0.155), which changes none of the comparisons below qualitatively. Other configurations were not compared, and the alkali atoms were not computed.
\begin{center}
\begin{tabular}{lcc}
Atom & KS & TF\\
Ar, Ca & 0.543, 0.205 & 0.078, 0.076\\
Xe, Ba & 0.421, 0.168 & 0.067, 0.067\\
Rn, Ra & 0.394, 0.159 & 0.064, 0.064
\end{tabular}
\end{center}
The KS value drops by a factor $0.421/0.168=2.5$ from Xe to Ba, where the TF value hardly changes. TF theory gives 16\% of the KS value for Xe and 40\% for Ba. These fractions are only slightly larger than those for Ar and Ca, 14\% and 37\%, and remain far from one.

For the ten noble-gas and alkaline-earth atoms from Ne to Ra the KS ionisation energies stay below $1\,E_h$ while the total energy grows more than a hundredfold, as expected for a quantity of order $Z^0$. This is evidence over the computed range. I have not derived a bound for the Schr\"odinger atom, nor the limit of its ionisation energy.

\section{Bonding in TF theory}

Consider two equal neutral atoms at separation $R$, with $\mu=0$ and $\Phi$ now the total electrostatic potential. The electron pressure $P=\tfrac25\kappa\Phi^{5/2}$ obeys $\nabla P=n\nabla\Phi$, and $n\nabla\Phi$ is the electrostatic force density on the electrons. Take the half-space containing the right-hand nucleus; its outward normal on the midplane is $-\hat{\mathbf z}$. The electrostatic force on its electrons is
\begin{equation}
\int n\nabla\Phi\,d^3r=\oint P\,d\mathbf S=-\hat{\mathbf z}\int_{\rm mid}P\,dA.
\end{equation}
A small sphere around the nucleus adds nothing in the limit: the leading pressure is spherically symmetric, and the remainder vanishes with the radius. The distant surface adds nothing because $\Phi$ decays fast enough, as shown below.

By symmetry the normal field vanishes on the midplane. The Maxwell stress there is $T_{zz}=-|\nabla_\parallel\Phi|^2/(8\pi)$, so the electrostatic force on nucleus and electrons together is $+\int|\nabla_\parallel\Phi|^2dA/(8\pi)$. Subtracting the electrons' share leaves the force on the nucleus:
\begin{equation}
F=\int_{\rm mid}\left[\tfrac25\kappa\Phi^{5/2}+\frac{|\nabla_\parallel\Phi|^2}{8\pi}\right]dA>0.
\label{eq:force}
\end{equation}
Because the energy is stationary in $n$, $F=-dE_{\rm int}/dR$. The interaction energy vanishes at infinite separation, so $E_{\rm int}(R)=\int_R^\infty F\,dR'>0$. Two equal neutral TF atoms repel at every distance, for every $Z$.

Does this repulsion grow without limit as $Z$ increases? Let $S=\Phi_A+\Phi_B$ be the sum of the free-atom potentials. Since $a^{3/2}+b^{3/2}\le(a+b)^{3/2}$, $\nabla^2S\le4\pi\kappa S^{3/2}$. If $\Phi-S$ were positive anywhere, it would have a positive maximum, because the nuclear singularities cancel and both functions vanish at infinity. But wherever it is positive, $\nabla^2(\Phi-S)\ge4\pi\kappa(\Phi^{3/2}-S^{3/2})>0$, which forbids a maximum. Hence $\Phi\le S$.

The same comparison, with the singular solution $144/x^3$, gives
\begin{equation}
\Phi_A\le\frac{144\,Zb^3}{r^4}=\frac{C}{r^4},\qquad C=144B^3\approx100,
\end{equation}
where $Z$ has again cancelled.

A midplane point at distance $s$ from the axis lies $d=(R^2/4+s^2)^{1/2}$ from both nuclei, so $\Phi\le2C/d^4$. For the gradient, measure lengths from this point in units of $d$ and write $\Phi=d^{-4}f$. Then $\nabla^2f=4\pi\kappa f^{3/2}$ in the new lengths, and $f\le32C$ within radius $\tfrac12$. A function bounded in a ball, with bounded Laplacian, has a bounded gradient at the centre, by its Green's-function representation. So $|\nabla\Phi|\le G/d^5$, with $G$ independent of $Z$ and $R$. Both terms of (\ref{eq:force}) are then bounded by multiples of
\begin{equation}
\int_0^\infty\frac{2\pi s\,ds}{(R^2/4+s^2)^5}=\frac\pi4\left(\frac4{R^2}\right)^4=\frac{64\pi}{R^8}.
\end{equation}
Therefore $0<E_{\rm int}\le{\rm const}\times R^{-7}$, with a constant independent of $Z$: at fixed $R$ the interaction is of order $Z^0$.

At $R=4$ bohr the computed interaction is 0.139, 0.497 and 1.396 $E_h$ for $Z=10$, 40 and 160. It is still rising at $Z=160$, but the growth per fourfold increase in $Z$ falls from 3.57 to 2.81; a $Z^{7/3}$ law would give 25.4. These three values do not display the saturation itself; the order $Z^0$ rests on the bound above. The numerical check also compares (\ref{eq:force}) with the derivative of the computed energy.

For two nitrogen atoms at 2.1 bohr, TF theory gives a repulsion of $0.90\,E_h$. Exchange-only local-density KS theory, in a Gaussian basis and with spin-polarised free atoms, gives a binding energy of $0.34\,E_h$ (9.2 eV). The discrepancy, $0.90+0.34=1.24\,E_h$, is 0.9\% of the TF energy of the two atoms, $2(0.7687)\,7^{7/3}=144\,E_h$. An error of that relative size is enough to replace a bond by repulsion.

\section{Differences that the limit does control}

Step (iii) can be repaired for another kind of difference. Remove a fixed fraction of the electrons, say half. The TF cost is $Z^{7/3}[\varepsilon(\tfrac12)-\varepsilon(1)]$, which grows as fast as the total energy. If the limit theorem is granted for ions at fixed $N/Z$ as well, errors small compared with $Z^{7/3}$ are small compared with this difference, and its relative error tends to zero.

The approach need not be smooth. For $Z=20$, 36 and 72 the TF cost differs from the KS cost by $-5\%$, $-22\%$ and $-9\%$. These three points do not display the limit; shell structure is a plausible cause of the irregularity, but I have not tested it.

\section{Recommendation}

Step (iii) should be withdrawn. The supportable claim is that TF theory gives the leading total energy, and those energy differences that themselves grow as $Z^{7/3}$. A first ionisation energy or a bond energy needs a theory whose error is small on the scale of that energy itself.

\section*{Calculated quantities}
\begin{verbatim}
TF initial slope phi'(0) = -1.588071 (dimensionless)
TF length factor b Z^(1/3) = 0.885341 bohr
TF energy coefficient e0 = 0.768745 Eh
weak-ion constant c_star = 1071.2147 (dimensionless)
approach exponent: computed -0.7719, predicted -0.7720
independent electrons, Z=1, 20 shells: N = 5740
  shell sum -20.0000 Eh, TF -20.4959 Eh, difference 0.4959 Eh
TF first ionisation energy:
  Z = 1e+01: 0.0869 Eh
  Z = 1e+02: 0.0632 Eh
  Z = 1e+03: 0.0550 Eh
  Z = 1e+06: 0.0485 Eh
  Z = 1e+09: 0.0475 Eh
  limit Z -> infinity: 0.0473 Eh = 1.287 eV
Atoms: E_KS/Eh, E_TF/Eh, error E_KS-E_TF/Eh, TF excess/%
  Ne Z=10: -127.491, -165.621, 38.130, 29.91
  Mg Z=12: -198.249, -253.438, 55.189, 27.84
  Ar Z=18: -524.517, -652.757, 128.240, 24.45
  Ca Z=20: -674.160, -834.678, 160.518, 23.81
  Kr Z=36: -2746.866, -3289.689, 542.823, 19.76
  Sr Z=38: -3125.998, -3732.021, 606.023, 19.39
  Xe Z=54: -7223.657, -8472.947, 1249.290, 17.29
  Ba Z=56: -7874.734, -9223.330, 1348.596, 17.13
  Rn Z=86: -21852.321, -25096.438, 3244.117, 14.85
  Ra Z=88: -23079.471, -26479.429, 3399.958, 14.73
Atoms: (error - Z^2/2)/Z^(5/3) in Eh, I_KS/Eh, I_TF/Eh
  Ne: -0.2557, 0.7747, 0.0869
  Mg: -0.2673, 0.2609, 0.0837
  Ar: -0.2731, 0.5434, 0.0777
  Ca: -0.2679, 0.2046, 0.0764
  Kr: -0.2680, 0.4825, 0.0703
  Sr: -0.2700, 0.1886, 0.0698
  Xe: -0.2705, 0.4212, 0.0671
  Ba: -0.2677, 0.1677, 0.0668
  Rn: -0.2709, 0.3943, 0.0641
  Ra: -0.2711, 0.1591, 0.0639
Removal of half the electrons: KS/Eh, TF/Eh, TF error/%
  Z=20: 36.27, 34.35, -5.31
  Z=36: 174.42, 135.36, -22.39
  Z=72: 750.15, 682.19, -9.06
Ne check: Gaussian basis -127.4904 Eh, radial -127.4907 Eh
Two TF atoms at R = 4.0 bohr: interaction/Eh, upper bound/Eh
  Z=10: 0.1394, 0.1457
  Z=40: 0.4974, 0.5196
  Z=160: 1.3956, 1.4565
  growth per fourfold Z: 3.569, 2.806; Z^(7/3) would give 25.40
  Z=10 force: midplane 0.13858, -dE/dR 0.13867 Eh/bohr
N2 at 2.1 bohr: TF interaction +0.9025 Eh (repulsive)
  KS binding energy 0.3366 Eh = 9.16 eV
\end{verbatim}
